# Residual resistivity of a partially ordered AB alloy

## The problem

An alloy contains equal numbers of A and B atoms on a lattice that divides into two equivalent sublattices, $\alpha$ and $\beta$. Let $p_\alpha$ and $p_\beta$ be the fractions of sites occupied by A on each. The long-range order parameter is

$$S=p_\alpha-p_\beta ,\qquad 0\le S\le 1 .$$

For $S=0$ the atoms are mixed at random; for $S=1$ all A atoms are on $\alpha$. Apart from this bias, different sites are occupied independently. The atoms sit on undistorted lattice positions, the temperature is zero, and there are no other defects.

**(a)** Separate the scattering by the atomic arrangement into a superlattice Bragg part and a diffuse part.

**(b)** Show that, in Born approximation and with the band structure held fixed as $S$ varies, the residual resistivity obeys $\rho(S)=(1-S^2)\,\rho(0)$.

**(c)** Evaluate $\rho$ for a CsCl-type model alloy with cubic lattice constant $a=6$ bohr, one free electron per atom, and a difference between the A and B potentials whose Fourier transform is $\Delta V(q)=4\pi\,\Delta Z/(q^2+\kappa^2)$. Take $\Delta Z=0.25$ and the Thomas–Fermi value $\kappa^2=4k_F/\pi$. Is the assumption of fixed bands harmless here?

Hartree atomic units are used: $\hbar=m_e=e=1$.

## Hints

1. Put the average of the two atomic potentials on every site. What remains is described by one two-valued variable per site.
2. Split that variable into its mean and its fluctuation. Which of the two is periodic?
3. A periodic potential couples a plane wave to a few discrete states, not to a continuum. Ask whether the golden rule applies to it.
4. Compare the variances of the site variable on the two sublattices.
5. The Boltzmann equation is linear in the scattering rates. You need not solve it to see how its solution scales.

## Solution

### (a) Bragg and diffuse scattering

Let $v_A$ and $v_B$ be the potentials of the two kinds of atom, and $\Delta v=v_A-v_B$. Define $d_i=+\tfrac12$ if site $i$ holds A and $d_i=-\tfrac12$ if it holds B. Then the potential is

$$V(\mathbf r)=\sum_i \tfrac12(v_A+v_B)(\mathbf r-\mathbf R_i)+\sum_i d_i\,\Delta v(\mathbf r-\mathbf R_i).$$

The first sum is the same on every site and belongs to the perfect average lattice. The arrangement of the atoms enters through the second.

Take plane waves normalized in a volume $\Omega$ with $N$ sites, and write $\mathbf q=\mathbf k'-\mathbf k$. Shifting the integration variable by $\mathbf R_i$ in each term gives

$$\langle\mathbf k'|\sum_i d_i\Delta v_i|\mathbf k\rangle=\frac{\Delta V(\mathbf q)}{\Omega}F(\mathbf q),\qquad F(\mathbf q)=\sum_i d_i\,e^{-i\mathbf q\cdot\mathbf R_i},$$

where $\Delta v_i=\Delta v(\mathbf r-\mathbf R_i)$ and $\Delta V(\mathbf q)=\int d^3r\,e^{-i\mathbf q\cdot\mathbf r}\Delta v(\mathbf r)$.

Equal composition means $p_\alpha+p_\beta=1$. With $p_\alpha-p_\beta=S$ this gives $p_\alpha=(1+S)/2$ and $p_\beta=(1-S)/2$. On a site with A probability $p$,

$$\langle d\rangle=\tfrac12p-\tfrac12(1-p)=p-\tfrac12 .$$

So $\langle d_i\rangle=\eta_iS/2$, with $\eta_i=+1$ on $\alpha$ and $-1$ on $\beta$. Since $d_i^2=\tfrac14$ for either atom, the fluctuation $\delta_i=d_i-\langle d_i\rangle$ has the variance

$$\langle\delta_i^2\rangle=\tfrac14-\tfrac14S^2=\frac{1-S^2}{4},$$

the same on both sublattices. Independence of the sites gives $\langle\delta_i\delta_j\rangle=0$ for $i\ne j$. Therefore

$$\langle|F|^2\rangle=\sum_{ij}\big(\langle d_i\rangle\langle d_j\rangle+\langle\delta_i\delta_j\rangle\big)e^{-i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)},$$

$$\frac{\langle|F(\mathbf q)|^2\rangle}{N}=\frac{|\langle F(\mathbf q)\rangle|^2}{N}+\frac{1-S^2}{4}.$$

The second term is the diffuse scattering. It does not depend on $\mathbf q$.

For the first term, take the CsCl arrangement: $\alpha$ on the cube corners $a\mathbf n$ and $\beta$ on the cube centres, displaced by $\mathbf s=\tfrac a2(1,1,1)$. Then

$$\langle F(\mathbf q)\rangle=\frac S2\left(1-e^{-i\mathbf q\cdot\mathbf s}\right)\sum_{\mathbf n}e^{-ia\mathbf q\cdot\mathbf n}.$$

For wavevectors allowed by periodic boundary conditions, the lattice sum is $N/2$ if $\mathbf q=\frac{2\pi}{a}(h,k,l)$ with integers $h,k,l$, and zero otherwise. At these points $e^{-i\mathbf q\cdot\mathbf s}=(-1)^{h+k+l}$. The bracket is 2 for odd $h+k+l$ and 0 for even. Hence $\langle F\rangle=NS/2$ at the superlattice vectors, those with odd $h+k+l$, and the Bragg term there is $NS^2/4$. It grows with the size of the crystal; the diffuse term does not.

The two parts share a fixed total. The average lattice has $N$ distinct allowed wavevectors, one of which is a superlattice vector. Averaged over them, the Bragg term gives $S^2/4$, and

$$\frac{S^2}{4}+\frac{1-S^2}{4}=\frac14 .$$

Ordering moves intensity out of the diffuse background into the superlattice peak. An enumeration of all occupations of a 16-site crystal at $S=0.6$ gives a peak of 1.44 and a background of 0.16; indeed $1.44/16+0.16=0.25$.

### (b) The resistivity

**The Bragg part.** The mean potential $\sum_i\langle d_i\rangle\Delta v_i$ has the period of the superlattice. With the site density $n_{\rm at}=N/\Omega$, its Fourier coefficient at a superlattice vector $\mathbf Q$ is

$$U_{\mathbf Q}=\frac{\Delta V(\mathbf Q)}{\Omega}\,\frac{NS}{2}=\tfrac12n_{\rm at}S\,\Delta V(\mathbf Q).$$

This coupling stays finite as the crystal grows, and it joins $\mathbf k$ to single states $\mathbf k+\mathbf Q$. The golden rule needs a continuum of final states, each weakly coupled, so it does not apply. The periodic potential has to be diagonalized together with the average lattice. For two degenerate plane waves the energies become $\varepsilon\pm|U_{\mathbf Q}|$, with a gap $2|U_{\mathbf Q}|$. The resulting Bloch states are stationary and each carries a constant velocity. In an infinite crystal the Bragg part therefore changes the bands but does not relax a current.

Holding the band structure fixed means that this change is neglected: the same Bloch states $\psi_{\mathbf k}$, energies, Fermi surface and electron density are used for every $S$.

**The diffuse part.** The remaining perturbation is $\sum_i\delta_i\Delta v_i$. Its matrix elements between two given states are small and lead into a continuum, so the golden rule applies:

$$W_{\mathbf k\mathbf k'}=2\pi\Big\langle\Big|\sum_i\delta_i\langle\psi_{\mathbf k'}|\Delta v_i|\psi_{\mathbf k}\rangle\Big|^2\Big\rangle\,\delta(\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k'}).$$

The terms with $i\neq j$ average to zero, which leaves

$$W_{\mathbf k\mathbf k'}=(1-S^2)\,\frac{2\pi}{4}\sum_i\big|\langle\psi_{\mathbf k'}|\Delta v_i|\psi_{\mathbf k}\rangle\big|^2\,\delta(\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k'}).$$

The factor $1-S^2$ comes out of the sum because both sublattices have the same variance. This holds even if the fixed Bloch states have more weight on one sublattice than on the other. Everything else is independent of $S$, so $W=(1-S^2)W^{(0)}$, where $W^{(0)}$ is the rate at $S=0$.

**The Boltzmann equation.** In a field $\mathbf E$ an electron of charge $-1$ obeys $\dot{\mathbf k}=-\mathbf E$. Write the distribution as $f=f_0+(-f_0')\,\phi_{\mathbf k}$, where $f_0$ is the Fermi function and $f_0'$ its energy derivative. To first order in the field the drift term is $\dot{\mathbf k}\cdot\nabla_{\mathbf k}f_0=(-f_0')\,\mathbf E\cdot\mathbf v_{\mathbf k}$. Scattering is elastic, so $f_0$ drops out of the collision term, and the steady state requires

$$\mathbf E\cdot\mathbf v_{\mathbf k}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(\phi_{\mathbf k'}-\phi_{\mathbf k}).$$

With $\phi_{\mathbf k}=-\mathbf E\cdot\boldsymbol\Lambda_{\mathbf k}$ this becomes an equation for the vector mean free path $\boldsymbol\Lambda$:

$$\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(\boldsymbol\Lambda_{\mathbf k}-\boldsymbol\Lambda_{\mathbf k'})=\mathbf v_{\mathbf k}.$$

The current density is $-\frac{2}{\Omega}\sum_{\mathbf k}\mathbf v_{\mathbf k}(-f_0')\phi_{\mathbf k}$, with 2 for spin, so the conductivity tensor is

$$\sigma_{ab}=\frac2\Omega\sum_{\mathbf k}(-f_0')\,v_{\mathbf k,a}\Lambda_{\mathbf k,b}.$$

A constant added to $\boldsymbol\Lambda$ leaves $\sigma$ unchanged, because the velocities at $\mathbf k$ and $-\mathbf k$ cancel. Now insert $W=(1-S^2)W^{(0)}$. If $\boldsymbol\Lambda^{(0)}$ solves the equation for $S=0$, then $\boldsymbol\Lambda^{(0)}/(1-S^2)$ solves it for $S<1$. Thus $\sigma(S)=\sigma(0)/(1-S^2)$, and inversion gives

$$\boxed{\rho(S)=(1-S^2)\,\rho(0)}$$

for every component of the resistivity tensor, whatever the shape of the fixed Fermi surface. At $S=1$ the collision term vanishes and there is no steady state; the resistivity is then zero as a limit.

**Limits.** Let $x=(1-S)/2$ be the fraction of wrong atoms on each sublattice. Then $1-S^2=4x(1-x)$. Near perfect order the resistivity is proportional to the number of misplaced atoms. Near complete disorder it falls only quadratically in $S$, as long as the bands are held fixed; part (c) shows a case where the changing bands add a term linear in $S$.

**Where the derivation can fail.** If neighbouring occupations are correlated beyond their means, $\langle\delta_i\delta_j\rangle\ne0$ and the diffuse term depends on $\mathbf q$. If the composition is unequal, with A fraction $c$ and $p_{\alpha,\beta}=c\pm S/2$, the mean of the two variances $p(1-p)$ is $c(1-c)-S^2/4$. For states that scatter equally from both sublattices the factor $1-S^2$ is then replaced by $1-S^2/[4c(1-c)]$. The two variances also differ by $S(1-p_\alpha-p_\beta)$, which is nonzero for $S>0$, so for states with unequal sublattice weights no common factor comes out of the sum. If $U_{\mathbf Q}$ reshapes the states at the Fermi level, $W^{(0)}$ and $\mathbf v$ depend on $S$; the second variation shows by how much in a solvable case.

### (c) The model alloy

**Relaxation time.** For free electrons the matrix element on each site has magnitude $|\Delta V(q)|/\Omega$. By symmetry $\boldsymbol\Lambda=\tau\mathbf v$, and projecting the equation for $\boldsymbol\Lambda$ on $\mathbf v_{\mathbf k}$ gives $1/\tau=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta)$, where $\theta$ is the scattering angle. Replace the sum by $\Omega\int d^3k'/(2\pi)^3$. The radial integral is $\int k'^2dk'\,\delta(\tfrac12k_F^2-\tfrac12k'^2)=k_F$, and the azimuth gives $2\pi$. With $\mu=\cos\theta$,

$$\frac1\tau=n_{\rm at}\frac{1-S^2}{4}\,\frac{k_F}{2\pi}\int_{-1}^{1}d\mu\,(1-\mu)|\Delta V|^2 .$$

On the Fermi sphere $q^2=2k_F^2(1-\mu)$, so $1-\mu=q^2/2k_F^2$ and $|d\mu|=q\,dq/k_F^2$. This gives

$$\frac1\tau=n_{\rm at}\frac{1-S^2}{4}\,\frac{1}{4\pi k_F^3}\int_0^{2k_F}q^3|\Delta V(q)|^2dq,\qquad \rho=\frac{1}{n_e\tau}.$$

**Numbers.** Two atoms per cube give $n_{\rm at}=2/6^3=0.009259$ bohr$^{-3}$, and the electron density $n_e$ is the same. Then $k_F=(3\pi^2n_e)^{1/3}=0.6496$ bohr$^{-1}$ and $\kappa=0.9095$ bohr$^{-1}$. The integral is 2.176 hartree$^2$ bohr$^2$. At $S=0$,

$$\frac1\tau=\frac{0.009259}{4}\cdot\frac{2.176}{4\pi(0.6496)^3}=0.001462,\qquad \rho(0)=\frac{0.001462}{0.009259}=0.158$$

in atomic units. One atomic unit of resistivity is 21.74 µΩ cm, so $\rho(0)=3.43$ µΩ cm. At $S=0.6$ the factor is 0.64 and $\rho=2.20$ µΩ cm; at $S=0.95$ it is 0.0975 and $\rho=0.33$ µΩ cm.

A direct numerical solution of the Boltzmann equation, using the enumerated occupation statistics, agrees with these values. For an ellipsoidal Fermi surface with masses 1, 1, 3 the resistivities along $x$ and $z$ are 5.40 and 10.17 µΩ cm at $S=0$, and 3.46 and 6.51 µΩ cm at $S=0.6$. Both fall by the factor 0.64.

The mean free path at $S=0$ is 444 bohr and $k_F$ times this length is 289. Electrons travel many wavelengths between collisions, as the Boltzmann equation requires. This does not test the Born approximation. With exact phase shifts for the screened potential $\delta_i\Delta v$, averaged site by site, the resistivities at $S=0$, 0.6 and 0.95 become 3.48, 2.26 and 0.35 µΩ cm, 1 to 5% above the Born values, and the factors 0.64 and 0.0975 become 0.649 and 0.101. The error is this small only because the leading corrections for attractive and repulsive sites cancel in the average.

**Are fixed bands harmless?** The shortest superlattice vectors have length $Q=2\pi/a=1.047$ bohr$^{-1}$, less than $2k_F=1.299$ bohr$^{-1}$. Their Bragg planes, at distance $Q/2$ from the origin, cut the Fermi sphere. At $S=1$ the gap is $2|U_Q|=0.0151$ hartree, or 7% of the Fermi energy. This value belongs to the free-electron model, which sets the potential of the average lattice to zero; a screened ionic potential of unit charge on every site can roughly halve the gap or multiply it several times, depending on its core.

To estimate how much of the sphere is affected, take $\mathbf Q$ along $x$. The coupled plane waves differ in energy by $\tfrac12k_x^2-\tfrac12(k_x-Q)^2=Q(k_x-Q/2)$. They mix strongly where this is smaller in magnitude than the gap, a strip of width $2\times0.0151/1.047=0.029$ bohr$^{-1}$ in $k_x$. The area of a sphere between two parallel planes is proportional to their separation, so one strip covers $0.029/1.299=2.2\%$ of it. The six shortest vectors together affect about 13%. This area is not itself the error of the resistivity. Near a plane, with $u=k_x-Q/2$, the squared velocity $v_x^2\approx Q^2/4$ is reduced by the fraction $U_Q^2/[(Qu/2)^2+U_Q^2]$. Integrated over $u$ this removes $\pi Q|U_Q|/2$ per plane from $\int v_x^2\,dk_x=2k_F^3/3$, a relative loss of $3\pi Q|U_Q|/2k_F^3\approx0.14\,S$ for the pair of planes, linear in $S$. Solving the Boltzmann equation with the gapped nearly-free-electron states, and adding the effects of the three pairs of planes, gives about 2.5 µΩ cm at $S=0.6$ and 0.41 µΩ cm at $S=0.95$, 13% and 22% above the fixed-band values. Below $S\approx0.2$ the gap is no larger than the collision broadening and this estimate does not apply. Fixed bands are therefore not harmless in this alloy.

## Two variations

Both use a chain of unit spacing and unit hopping,

$$E\psi_n=\epsilon_n\psi_n+\psi_{n+1}+\psi_{n-1},\qquad \epsilon_n=\Delta\,d_n,$$

with $\alpha$ and $\beta$ sites alternating. The mean site energies are $\pm m$ with $m=S\Delta/2$, and the variance is $(1-S^2)\Delta^2/4$.

### Variation 1: a finite segment

*A segment of $L$ sites lies between clean leads. How do the Bragg and diffuse parts of its resistance depend on $L$?*

The resistance is measured by $R/T$, the ratio of reflection to transmission probability. For a single site at $n=0$, match $e^{ikn}+re^{-ikn}$ on the left to $te^{ikn}$ on the right, where $E=2\cos k$. The group velocity is $-2\sin k$, so this wave is incident from the left for $k<0$; the probabilities below are even in $k$, and $k$ is quoted by its magnitude. Continuity gives $t=1+r$. The equation at $n=0$ is

$$(2\cos k-\epsilon)t=te^{ik}+e^{-ik}+re^{ik}.$$

Inserting $t=1+r$ gives $r=-\epsilon/(\epsilon+2i\sin k)$, or $r\approx i\epsilon/(2\sin k)$ to first order. Adding the first-order waves from all sites and averaging,

$$\langle R\rangle\approx\frac{1}{4\sin^2k}\left[\Big|\sum_n\langle\epsilon_n\rangle e^{2ikn}\Big|^2+L\,\frac{(1-S^2)\Delta^2}{4}\right].$$

The first sum is geometric with ratio $-e^{2ik}$. Its magnitude is at most $2m/|1+e^{2ik}|=m/|\cos k|$, so the Bragg part is at most $m^2/\sin^22k$ for any $L$, at this order and away from the gap at $k=\pi/2$. For $k=1$, $\Delta=0.1$, $S=1$ the bound is 0.0030. With the ordered potential treated without expansion, the largest $R/T$ up to 2000 sites is also 0.0030.

The diffuse part grows as $L/\ell$, with $1/\ell=(1-S^2)\Delta^2/(16\sin^2k)$. For longer segments, multiple reflections matter. Summing the waves that bounce between two sections in series gives $t=t_1t_2\sum_{j\ge0}(r_1'r_2)^j=t_1t_2/(1-r_1'r_2)$, so the combined segment has $1/T=|1-r_1'r_2|^2/(T_1T_2)$, where $r_1'$ is the reflection amplitude of the first section from the right. If the relative phase averages out, the numerator becomes $1+R_1R_2$. With $g=R/T$ and $1/T=1+g$ this reads $g=g_1+g_2+2g_1g_2$. Adding a short piece, $dg/dL=(1+2g)/\ell$, so $g=\tfrac12(e^{2L/\ell}-1)$. For $S=0$ and the same $k$ and $\Delta$ this gives 0.097 at 100 sites and 0.212 at 200, in agreement with the averaged transfer matrices.

### Variation 2: near the superlattice gap

*Keep the filling, and hence $k_F$, fixed, but let the bands follow the order. What replaces $1-S^2$?*

The mean potential couples the two sublattice amplitudes through a $2\times2$ matrix with diagonal $\pm m$ and off-diagonal magnitude $2|\cos k|$. Hence $E^2=m^2+4\cos^2k$. Take the upper band. The site densities, normalized to average 1, are $w_{\alpha,\beta}=1\pm m/E$. Differentiating $E^2$ gives the speed $v=4|\cos k\sin k|/E$.

On a chain of $L$ sites, a fluctuation $\delta$ on a site of density $w$ couples $k$ to $-k$ with magnitude $|\delta|w/L$. The density of final states is $L/(2\pi v)$, so the golden-rule rate is $\delta^2w^2/(Lv)$. The electron passes the site at the rate $v/L$. The reflection probability per passage is the quotient, $\delta^2w^2/v^2$. Averaging over the two kinds of site,

$$\frac1\ell=\frac{(1-S^2)\Delta^2}{4}\,\frac{1+m^2/E^2}{v^2}=\frac{(1-S^2)\Delta^2}{4}\,\frac{E^2+m^2}{16\cos^2k_F\sin^2k_F}.$$

Since $E^2+m^2=4\cos^2k_F+2m^2$,

$$\frac{\ell(0)}{\ell(S)}=(1-S^2)\left[1+\frac{m^2}{2\cos^2k_F}\right].$$

The bracket is the effect of the changed bands: slower electrons and unequal sublattice weights. For $k_F=1$ and $\Delta=0.02$ it is negligible, and the averaged transfer matrices give 0.64004 at $S=0.6$ against $1-S^2=0.64$. For $\cos k_F=0.02$, $\Delta=0.04$ and $S=0.9$, we have $m=0.018$ and the bracket is $1+0.000324/0.0008=1.405$, which the transfer matrices confirm. The scattering then falls to $0.19\times1.405=0.27$ of its disordered value, not to 0.19. In this model the law $1-S^2$ needs $m\ll|\cos k_F|$: the superlattice potential must be small compared with the distance of the Fermi level from the gap.

## Values computed for the example and the checks

```
lattice constant = 6.0 bohr
valence difference dZ = 0.25
electrons per atom = 1
site density = 0.009259 bohr^-3
electron density = 0.009259 bohr^-3
k_F = 0.6496 bohr^-1
E_F = 0.2110 hartree
kappa = 0.9095 bohr^-1
superlattice Q = 1.0472 bohr^-1, 2 k_F = 1.2993 bohr^-1
gap 2|U_Q| at S=1 = 0.01512 hartree
gap / E_F at S=1 = 0.0717
integral of q^3 |dV|^2 = 2.1762 hartree^2 bohr^2
1/tau at S=0 = 0.001462 atomic units
tau at S=0 = 683.9 atomic units
mean free path at S=0 = 444.3 bohr
k_F * mean free path at S=0 = 288.6
rho at S=0 = 0.15792 atomic units
atomic unit of resistivity = 21.7398 microohm cm
S, 1-S^2, rho Born, rho Boltzmann (microohm cm):
  0.00 1.0000 3.4332 3.4332
  0.40 0.8400 2.8839 2.8839
  0.60 0.6400 2.1972 2.1972
  0.80 0.3600 1.2359 1.2359
  0.95 0.0975 0.3347 0.3347
ellipsoid, masses 1,1,3: rho_xx, rho_zz (microohm cm):
  S=0.0: 5.4041 10.1690
  S=0.6: 3.4586 6.5081
enumeration, 16 sites: S, Bragg at Q, diffuse, mean total over q:
  0.00 0.0000 0.2500 0.2500
  0.40 0.6400 0.2100 0.2500
  0.60 1.4400 0.1600 0.2500
  0.80 2.5600 0.0900 0.2500
  0.95 3.6100 0.0244 0.2500
chain, k_F=1.0, Delta=0.02 hopping:
  S, exact ratio of 1/length to S=0, 1-S^2:
  0.40 0.84002 0.84000
  0.60 0.64004 0.64000
  0.80 0.36004 0.36000
  0.95 0.09752 0.09750
chain, k_F=1.0, Delta=0.1 hopping, mean R/T:
  S=0: 100 sites 0.0965, 200 sites 0.2117
  S=1: largest up to 2000 sites 0.00303
near gap, cos k_F=0.02, Delta=0.04 hopping:
  S, exact rate / fixed-band rate, predicted band factor:
  0.0 1.0000 1.0000
  0.5 1.1250 1.1250
  0.9 1.4050 1.4050
```
